Problem 1. The dose of a train of pulses

Lecturer: A laser pulse of intensity I(t′) crosses a small area of lens glass, t′ being the time within the pulse. Its fluence, the energy per area, is F = ∫I dt′, where the integral covers the whole pulse. We work with a model glass that is altered by two-photon absorption: it absorbs the power βI² per volume, with β constant, and we take I to be the same at every depth. Find the energy absorbed per volume from N equal pulses, and express it through F and a single duration T. Then find T for a rectangular and for a Gaussian pulse.

Solution.

Student: The energy per volume is Nβ∫I² dt′. I would put I = F/τ, with τ the full width at half maximum, and get NβF²/τ. Why should I need another duration?

Lecturer: You have replaced the pulse by a rectangle, and the integral of I² depends on the shape. Define the effective duration as

T = (∫I dt′)² / ∫I² dt′.   (1)

Then ∫I² dt′ = F²/T for any shape, and the energy absorbed per volume is βD, where

D = N F²/T.   (2)

We call D the dose. It is a two-photon dose, distinct from the accumulated fluence NF.

Student: That looks circular. T contains the very integral I wanted, so a brighter pulse could have a different T.

Lecturer: Multiply I by a constant. The numerator and the denominator of (1) both acquire its square, and T stays the same. So F carries the strength of the pulse, and T its shape and width. For a rectangle of height I₀ and width τ we get T = (I₀τ)²/(I₀²τ) = τ, and your answer stands. Now try I = I₀ exp(−t′²/(2σ²)).

Student: The Gaussian integrals give F = I₀σ√(2π) and ∫I² dt′ = I₀²σ√π. The intensity falls to half at t′ = ±σ√(2 ln 2), so τ = 2σ√(2 ln 2), and

T = 2σ√π = τ √(π/(2 ln 2)) = 1.51 τ.   (3)

My rectangle overstated the dose of a Gaussian pulse by that factor.

Problem 2. Lengthening a pulse at fixed fluence

Lecturer: Split the Gaussian pulse into two equal copies without loss, delay one by Δ, and send both through the same area. Take their intensities to add, with no interference. Find the factor G by which the effective duration grows, and the delay needed for a prescribed G.

Solution.

Student: Each copy has the old duration, and together they carry the old energy. I see nothing gained.

Lecturer: Each copy has half the fluence, and hence a quarter of the dose. Two separated copies therefore give half the dose. To include their overlap, square the combined intensity I₂(t′) = [I(t′) + I(t′ − Δ)]/2 and integrate:

∫I₂² dt′ = F²/(2T) + (1/2) ∫I(t′) I(t′ − Δ) dt′.

Student: In the last integral I complete the square, t′² + (t′ − Δ)² = 2(t′ − Δ/2)² + Δ²/2. What remains is the integral of I², shifted in time and multiplied by exp(−Δ²/(4σ²)). Since T² = 4πσ², that is qF²/T, with the overlap factor

q = exp(−πΔ²/T²).   (4)

So ∫I₂² dt′ = (1 + q)F²/(2T). The fluence is still F, and definition (1) gives the new duration GT with

G = 2/(1 + q).   (5)

Lecturer: At zero delay q = 1 and G = 1. At Δ = τ the exponent in (4) is −2 ln 2, so q = 1/4 and G = 8/5. As the delay grows, G approaches 2 from below. Solving (5) for q gives q = (2 − G)/G, and then (4) gives

Δ = T √[(1/π) ln(G/(2 − G))],  for 1 ≤ G < 2.   (6)

Here T is the effective duration before the splitting. We can thus change T while holding F fixed, and treat the two as independent variables.

Problem 3. From a law in pulses to a lifetime

Lecturer: Compaction is the relative increase x of the density of the glass. For our model we lay down the law

x = K (D/D₀)^b,   (7)

where K and b are positive pure numbers and D₀ is a reference dose. The laser fires equal pulses at the repetition rate f, successive pulses do not overlap, and the average power per area at the glass is J. Find the firing time t_X after which x reaches a prescribed limit X. We call this time the lifetime.

Solution.

Student: Before I start: Problem 1 gave an absorbed energy proportional to D. It did not give a power b.

Lecturer: No, (7) is a premise, and it has two parts. First, the compaction depends on the irradiation through the accumulated dose and nothing else, so there is no recovery between pulses, and K and b do not change with f, F or T. Second, the dependence is a power law. The reference dose is a convention: K is the compaction at D = D₀, and replacing D₀ by another value D₁ replaces K by K(D₁/D₀)^b without changing x.

Student: Then I need N and F in terms of t and J. In a time t there are N = ft pulses, which I treat as a continuous number. Each second brings the energy of f pulses, so J = fF and F = J/f. Equation (2) becomes

D = ft (J/f)²/T = J²t/(fT).   (8)

By (7) the limit is reached at the dose

D_X = D₀ (X/K)^(1/b).   (9)

Setting (8) equal to (9) gives

t_X = D_X fT/J² = D₀ (X/K)^(1/b) fT/J².   (10)

But fT has no dimension. Where does the time come from?

Lecturer: From D₀/J². A dose is a squared fluence divided by a time, and J² is a squared fluence divided by a squared time. If you choose consistent units in which D₀ has the value 1, the law reads x = K(NF²/T)^b and the lifetime reads t_X = (X/K)^(1/b) fT/J². In either form it is a product of two factors. The factor D_X belongs to the glass and the tolerance, and the factor fT/J² belongs to the light.

Problem 4. What doubling does

Lecturer: Find how the lifetime changes when f, T or J is doubled with the other two fixed. Compare this with doubling f at fixed fluence. Then decide whether raising fT at fixed J can lengthen the life without bound.

Solution.

Student: From (10), doubling f doubles the life, doubling T doubles it, and doubling J quarters it. I distrust the first of these. Twice as many pulses hit the glass every second. How can that help?

Lecturer: At fixed J each of them has half the fluence, so each delivers a quarter of the dose. The number of pulses the glass can take is

N_X = f t_X = D_X T/F².   (11)

That number grows fourfold, and you use it up twice as fast. The life doubles.

Student: Suppose I leave the pulse energy alone and fire twice as often.

Lecturer: Then N_X is unchanged and the life halves. Equation (10) agrees, because you have doubled J as well as f, and 2/2² = 1/2. So a statement about the repetition rate has to say what is held fixed. If a fixed fraction of the power reaches the wafer, and the resist needs a fixed energy per area, the area exposed per second of firing is proportional to J. Holding J fixed then compares two lasers at the same exposure rate.

Student: And where has b gone? The law has an exponent, so I expected a gain of 2^b.

Lecturer: You are thinking of the compaction at a given time. Divide (7) by its value at the limit, and use the fact that D is proportional to t:

x/X = (t/t_X)^b.   (12)

Doubling f at fixed J does divide x at a given time by 2^b. But the lifetime is the time needed to collect a given dose, and the dose accumulates at half the former rate. Whatever increasing function of D the compaction is, the limit is reached after twice the time. The exponent enters through D_X, which cancels in the ratio of two lifetimes.

Student: Then I raise f and T as far as I like, and the lens lasts as long as I like.

Lecturer: Equation (8) requires that the pulses do not overlap, so each must fit into its own period 1/f. Apply the Cauchy–Schwarz inequality to the functions I and 1 over that period:

F² = (∫I dt′)² ≤ (1/f) ∫I² dt′ = F²/(fT).

Hence fT ≤ 1, with equality for constant intensity, and

t_X ≤ D_X/J².   (13)

You can also read this from the dose rate. By (8) it is J²/(fT), which equals fF²/T, the time average of I². At a given average of I, the average of I² is smallest when the light is steady. Raising f and lengthening T both move the pulse train toward that case.

Problem 5. Changed settings, pauses and unequal pulses

Lecturer: Keep the premise that the accumulated dose fixes the compaction, with the dose now summed pulse by pulse. Find the end of life if the laser runs at several settings in succession. Then find the calendar lifetime if it fires during a fraction η of the time. Finally, let the fluences of the pulses scatter about their mean at fixed T.

Solution.

Student: For the first part I would compute the compaction of each stage from (7) and add the results.

Lecturer: That would start each stage with fresh glass. Cut one steady run into two equal halves: your rule gives 2(1/2)^b times the compaction of the uncut run, and the two disagree unless b = 1. Add the doses. Let stage i last for a time t_i, at a setting whose lifetime by itself would be t_X,i. It contributes the dose D_X t_i/t_X,i, so the limit is reached when

Σ t_i/t_X,i = 1.   (14)

Student: So the order of the stages does not matter, and each uses up a fraction of the life. If I find the compaction at half its limit, is half the life left?

Lecturer: Invert (12). The fraction used is (x/X)^(1/b), which at half the limit is 2^(−1/b). For b < 1 that is less than one half, so more than half the life remains.

Student: A pause adds no dose, so for pauses spread evenly through the life the calendar lifetime is t_X/η. But the power averaged over the calendar is ηJ, and putting that into (10) gives t_X/η². Which is right?

Lecturer: The first. The relation F = J/f needs J and f averaged over the same interval. Over the calendar the mean pulse rate is ηf, and with both replacements (10) gives D_X ηfT/(ηJ)² = t_X/η. From here on, J and f refer to the time during which the laser fires.

Student: For the scatter I write the fluence of pulse j as F(1 + e_j), where the e_j have mean zero and mean square ε². The strong and weak pulses should compensate each other.

Lecturer: They do in the average power, which is still fF. In the dose you need the mean of (1 + e_j)², which is 1 + ε². The dose rate rises by that factor, and the lifetime becomes t_X/(1 + ε²). At given J, f and T, equal pulses therefore give the longest life, and we use equal pulses from now on.

Problem 6. The limit X from a wavefront budget

Lecturer: Represent the compacting part of the lens by a plate of thickness L in the pupil, crossed by rays parallel to the axis. The pupil has radius R. The power P uniformly fills a central disc of radius sR, with 0 < s < 1. We leave the light diffracted by the mask out of the dose, although the image is formed through the whole pupil. Assume that compaction changes the optical path locally by W = γLx, where the positive constant γ combines the changes of index and thickness. The lens may be refocused, and we represent defocus by a term in r², with r the distance from the axis. Find X if the remaining root-mean-square wavefront error, averaged over the pupil area, must not exceed w_max.

Solution.

Student: Why not set γLX = w_max and be done?

Lecturer: Because a path change that is constant across the pupil multiplies the image field by a phase factor and leaves the image intensity unchanged, and a term in r² is removed by refocusing. We must subtract both. Use u = r²/R², so that an average over the pupil area is an integral over u from 0 to 1. The lit disc is u < a, with a = s². There W has the value W₀ = γLx, and outside it W is zero.

Student: Then the mean of W is aW₀, and the mean of W² is aW₀². For the defocus I need a function linear in u that is orthogonal to a constant.

Lecturer: Take Z = √3 (2u − 1). Its mean is zero and its mean square is 1, so the functions 1 and Z are orthonormal. The least-squares fit of W consists of its projections on them, and the mean square of the remainder is the mean of W² minus the squares of the two coefficients.

Student: The coefficient of Z is W₀ times the integral of Z from 0 to a, which is −√3 a(1 − a)W₀. The remaining error w therefore obeys

w² = W₀² [a − a² − 3a²(1 − a)²].

That is w = gW₀, with

g = √{a(1 − a)[1 − 3a(1 − a)]},   (15)

and setting w = w_max gives

X = w_max/(gγL).   (16)

But g goes to zero as the disc fills the pupil. The glass still compacts there.

Lecturer: It compacts uniformly, and in this model that produces a constant path change, which the criterion does not count. For 0 < a < 1 the product a(1 − a) is positive and at most 1/4, so g is positive and X is finite. In the lit disc J = P/(πs²R²). Inserting this and (16) into (10) gives

t_X = D₀ [w_max/(gγLK)]^(1/b) fT (πs²R²/P)².   (17)

Since w is proportional to x, equation (12) also gives the growth of the error: w = w_max (t/t_X)^b.

Problem 7. A KrF scanner lens at 2 kHz

Lecturer: A KrF scanner works at the wavelength λ = 248 nm and the repetition rate f = 2 kHz. Treat its lens by the model of Problem 6. The following parameters are all assumed, so the results are those of the model.

Light: Gaussian pulses of width τ = 20 ns, and a power P = 10 W at the plate.

Geometry: R = 50 mm, s = 0.6, L = 40 mm.

Glass at this wavelength: γ = 0.4, b = 0.6, K = 5 × 10⁻⁸.

Budget: w_max = 0.02 λ.

As the reference dose D₀ take that of 1 × 10⁶ pulses of fluence 1 mJ/cm² and effective duration 1 ns. Count a year as 3.156 × 10⁷ s of firing. Find the lifetime and its changes under doubling of rate, duration and power. Then find how to reach a target of 5 years.

Solution.

Student: I begin with the light. Equation (3) gives T = 30.1 ns. The lit disc has the area 28.3 cm², so J = 0.354 W/cm² and F = J/f = 0.177 mJ/cm². The product fT is 6.02 × 10⁻⁵. But Gaussian pulses have tails, and we assumed that successive pulses do not overlap.

Lecturer: Put Δ = 1/f into (4). The overlap factor of neighbouring pulses is exp(−π/(fT)²), where π/(fT)² = 8.7 × 10⁸, and we set that factor to zero. Now find the tolerance.

Student: The budget is w_max = 4.96 nm. With a = 0.36, equation (15) gives g = 0.267, so the path step at the edge of the disc may reach 18.6 nm. Equation (16) turns this into X = 1.16 × 10⁻⁶, which is 23.2 times K. By (9) the limiting dose is D_X = 189 D₀, and by (8) a year of firing delivers 65.6 D₀. The lifetime is

t_X = 9.11 × 10⁷ s = 2.89 years,

or N_X = 1.82 × 10¹¹ pulses. Half the wavefront budget is already spent after 0.91 years.

Lecturer: Now change the light, keeping fixed whatever is not named. Equation (10) gives these lifetimes.

Rate doubled to 4 kHz: 5.78 years.

Effective duration doubled to 60.2 ns: 5.78 years.

Power doubled to 20 W: 0.722 years.

Power and rate both doubled: 1.44 years.

Power, rate and duration all doubled: 2.89 years.

The last entry equals the original lifetime: doubling the power is compensated by a fourfold increase of fT.

Student: All those years rest on an assumed exponent. What if b is different?

Lecturer: Keep K, D₀ and X, and assume b = 0.5 instead: the lifetime at 2 kHz becomes 8.24 years. With an assumed b = 0.7 it becomes 1.37 years. Because X/K exceeds 1, a larger exponent lowers D_X and shortens the life. Every entry of the list changes by the same factor, so the ratios between them stay as they are. Return to b = 0.6 for the target.

Student: I need to lengthen the life by the factor 1.73. I can lower the power by the square root of that factor, to 7.60 W, but the exposure rate then falls in proportion. At full power I can raise the repetition rate to 3.46 kHz. Or I can stay at 2 kHz and split the pulses as in Problem 2. Would a delay of one pulse width do?

Lecturer: It gives G = 8/5 and a lifetime of 4.62 years, which is short of the target. The required factor is below 2, however, so (6) applies and gives a delay of 23.2 ns.

Student: Could I instead run at 2 kHz for a while and double the rate later, at the same power?

Lecturer: Let the change come at the time t₁. By (14) the remaining life is 2t_X(1 − t₁/t_X), so the total is 2t_X − t₁. To meet the target you must change no later than t₁ = 0.78 years.

Student: So at 10 W and 2 kHz the model lens reaches its wavefront limit after 2.89 years of firing. Doubling either the rate or the effective duration from the start extends that to 5.78 years, and doubling the power cuts it to 0.722 years.